Finite-temperature inelastic cotunnelling through a Coulomb-blockaded nanocrystal

**Q.** A metallic nanocrystal sits between a source and a drain. Adding an electron costs energy, and so does removing one. If neither the bias nor the temperature can pay, why should any current flow?

**A.** Energy must balance between the initial and final states, but not in a virtual state between them. One electron can enter from the source while another leaves to the drain. The island's charge is then unchanged, and the bias has supplied energy eV. The intermediate charge state appears in an amplitude and is never a final state.

I take e > 0 and V > 0, with electrons driven from source to drain. The junctions have capacitances C₁, C₂ and tunnel resistances R₁, R₂, both far above h/e². The gate has capacitance C_g, and C = C₁ + C₂ + C_g. The drain is at zero potential, the source at −V, and the gate voltage is fixed at V_g = n_g e/C_g.

**Q.** Then the costs depend on the bias. What are they?

**A.** With n extra electrons, the island potential is

φₙ = (−ne − C₁V + n_g e)/C.

It changes linearly with the transferred charge, so the work of moving an electron uses the mean of the potentials before and after. For entry from the source, n goes from 0 to 1 and the mean is φ̄ = (−e/2 − C₁V + n_g e)/C. The cost is −e[φ̄ − (−V)]:

cost(in) = e²/(2C) − n_g e²/C + eVC₁/C − eV = E₊ − κeV.

For exit to the drain, n goes from 0 to −1, the mean is (e/2 − C₁V + n_g e)/C, and the cost is eφ̄:

cost(out) = E₋ − (1−κ)eV.

Here

E_c = e²/(2C), E₊ = E_c(1 − 2n_g), E₋ = E_c(1 + 2n_g), κ = 1 − C₁/C.

Both E₊ and E₋ are positive for |n_g| < 1/2. Blockade at finite bias also needs both bias-dependent costs to be positive.

**Q.** There are two time orders: in first, or out first. Why add their amplitudes rather than their probabilities? And could they cancel?

**A.** Let an electron go from source level l to island level p, and a different electron from island level q to drain level r. Measure each level from its local Fermi level and define

x = ε_p − ε_l, y = ε_r − ε_q.

Both orders end with l and q empty and p and r filled. The final state is the same, so amplitudes add. The operators are c_p†c_l and c_r†c_q. Each is a product of two fermion operators, and all four levels differ, so the two products commute and exchanging them gives no minus sign.

Second-order perturbation theory divides by the initial energy minus the intermediate energy, which is negative for both orders:

M = −t₁t₂ D(x,y),

D(x,y) = 1/(E₊ − κeV + x) + 1/(E₋ − (1−κ)eV + y).

The terms reinforce each other. The total energy change is x + y − eV, so energy conservation requires x + y = eV.

**Q.** You have replaced tunnelling by matrix elements t₁ and t₂, which nobody measures. How do the resistances enter?

**A.** Through the golden rule for one junction. Let g be |t|² times the two densities of states, summed over spin, and treat these as constant near the Fermi level. An electron that gains excitation energy x contributes the thermal integral

F(x) = ∫ f(ε)[1 − f(ε+x)] dε,

where f is the Fermi function. Write a = f(ε) and b = f(ε+x). Then a − b = a(1−b) − b(1−a), and the Fermi function gives b(1−a) = e^(−x/kT) a(1−b). Hence

a(1−b) = (a−b)/(1 − e^(−x/kT)).

The integral of f(ε) − f(ε+x) over all ε is x, so

F(x) = x/(1 − e^(−x/kT)).

For a single junction at bias V, the forward rate is (2π/ħ)gF(eV) and the backward rate is (2π/ħ)gF(−eV). Since F(eV) − F(−eV) = eV, the current is (2π/ħ)g e²V. Setting this equal to V/R gives

g = ħ/(2πe²R).

In cotunnelling each junction has its own electron and its own spin sum, so the factor is

(2π/ħ)g₁g₂ = ħ/(2πe⁴R₁R₂).

The forward rate is therefore

Γ₊ = [ħ/(2πe⁴R₁R₂)] ∫ F(x)F(eV−x) D²(x,eV−x) dx.

This treats the island levels as a continuum with an equilibrium distribution. At low bias that needs a level spacing well below kT.

**Q.** The integral runs over all x. One of your denominators vanishes when x is sufficiently negative, the other when x is sufficiently large. Is the rate infinite?

**A.** Taken literally, the integral diverges there. At such a point the intermediate state conserves energy and is really occupied. That is sequential tunnelling, which needs separate treatment, including the finite lifetime of the charge state. Far below the charging energies, the weight near these poles is exponentially small. I therefore expand D about the low-energy region and count the sequential current separately.

At leading order x, y and eV are dropped from the denominators:

D ≈ 1/E₊ + 1/E₋.

What remains is J = ∫F(x)F(eV−x)dx.

**Q.** At zero temperature I can do it: x runs from 0 to eV, and J = (eV)³/6. Thermal smearing could surely produce a complicated function of eV/kT.

**A.** It does in one direction, but the complicated factor separates. Measure energies in units of kT, and put v = eV/kT and n(x) = 1/(e^x − 1), so that F(x) = x[1 + n(x)]. With a = e^(−x) and b = e^(−y),

1 + n(x) + n(y) = 1/(1−a) + b/(1−b) = (1−ab)/[(1−a)(1−b)].

Since 1 + n(x+y) = 1/(1−ab), it follows that

[1+n(x)][1+n(y)] = [1+n(x+y)][1+n(x)+n(y)].

Now set y = v−x. Because n(−z) = −1−n(z), the last bracket is n(x) − n(x−v). Thus

J/(kT)³ = K/(1−e^(−v)),

K = ∫P(x)[n(x) − n(x−v)]dx, P(x) = x(v−x).

Next split n into a step and a decaying tail:

n(x) = −θ(−x) + h(x), h(x) = sgn(x)/(e^|x| − 1).

For v > 0 the two steps combine to 1 between 0 and v, and to 0 elsewhere. They give

∫₀^v x(v−x)dx = v³/2 − v³/3 = v³/6.

The tail terms can be integrated separately: h decays exponentially, and the zeros of P at 0 and v remove the singularities. Shifting x to x+v in the second one gives

∫h(x)[P(x) − P(x+v)]dx.

Since P(x+v) = −x(x+v), the difference is x(v−x) + x(x+v) = 2vx. The product h(x)x is even, so the tail contributes

4v∫₀^∞ x/(e^x−1)dx = 4v Σ 1/m² = 4v(π²/6) = 2π²v/3.

Here 1/(e^x−1) was expanded as Σe^(−mx), with m = 1, 2, …, and ∫₀^∞ x e^(−mx)dx = 1/m². Therefore

K = v³/6 + 2π²v/3 = v(v² + 4π²)/6.

Restoring units,

J = eV[(eV)² + (2πkT)²]/{6[1 − e^(−eV/kT)]}.

**Q.** The rate still has an exponential denominator. Where does it go in the current?

**A.** It is removed by the reverse process, in which an electron goes from r to q and another from p to l. In each pair, exchanging filled and empty levels multiplies the Fermi weight by e^(−x/kT) or e^(−y/kT). The product is e^(−eV/kT), because x + y = eV. The reverse path visits the same intermediate states, and the initial and final energies are equal, so its denominators are also the same. Hence, within this low-energy description,

Γ₋ = e^(−eV/kT)Γ₊.

The current is I = e(Γ₊ − Γ₋) = eΓ₊[1 − e^(−eV/kT)]. Inserting J,

I = e · [ħ/(2πe⁴R₁R₂)] · (1/E₊ + 1/E₋)² · eV[(eV)² + (2πkT)²]/6,

and collecting factors,

I = [ħ/(12πe²R₁R₂)] (1/E₊ + 1/E₋)² [(eV)² + (2πkT)²] V.

This is the leading-order inelastic current.

**Q.** What does the sum of squares mean physically?

**A.** Each event leaves one electron–hole excitation across each junction. At zero temperature the bias must pay for both, and the ways of sharing eV between them grow as (eV)³. The current is then cubic in V. At eV ≪ 2πkT, thermal smearing provides the phase space instead, and the response is linear:

G = [πħ/(3e²R₁R₂)] (1/E₊ + 1/E₋)² (kT)².

The two contributions match at eV = 2πkT.

The gate acts through the virtual energies. Since E₊ + E₋ = 2E_c,

(1/E₊ + 1/E₋)² = 4/[E_c²(1 − 4n_g²)²].

At fixed capacitances, resistances, bias and temperature, the leading current is smallest at n_g = 0. The growth towards |n_g| = 1/2 signals failure of the expansion, because one charging cost is closing.

**Q.** You dropped x, y and eV from the denominators. How large must they be before I notice?

**A.** The first corrections can be found in closed form. Put x = eV/2 + u, so that y = eV/2 − u. The denominators become A+u and B−u, with

A = E₊ + (½−κ)eV, B = E₋ − (½−κ)eV.

Since A+B = E₊+E₋,

D² = (E₊+E₋)²/[(A+u)²(B−u)²].

To second order, the inverse squares are

(A+u)⁻² = A⁻²(1 − 2u/A + 3u²/A²),
(B−u)⁻² = B⁻²(1 + 2u/B + 3u²/B²).

The weight F(x)F(eV−x) is even in u, so linear terms average to zero. The u² terms give the coefficient 3/A² + 3/B² − 4/(AB).

For ⟨u²⟩, repeat the previous integral with P(x) = x(v−x)(x−v/2)². The step part is

∫(v²/4 − u²)u²du from −v/2 to v/2 = v⁵/120.

For the tail,

P(x) − P(x+v) = x[(v−x)(x−v/2)² + (v+x)(x+v/2)²] = 4vx³ + v³x/2.

With ∫₀^∞ x³/(e^x−1)dx = 6Σ1/m⁴ = π⁴/15, the tail gives 8π⁴v/15 + π²v³/6. The total is

v(v⁴ + 20π²v² + 64π⁴)/120 = v(v²+4π²)(v²+16π²)/120.

Dividing by K and restoring units,

⟨u²⟩ = [(eV)² + (4πkT)²]/20.

The leading current is therefore multiplied by

[E₊E₋/(AB)]² {1 + [3/A² + 3/B² − 4/(AB)]⟨u²⟩}.

The first bracket contains a term linear in V when E₊ ≠ E₋ and κ ≠ ½. Multiplied by the leading current, it gives a part even in V, so the device rectifies slightly. The leading law has no such part.

**Q.** Give me a device, with numbers.

**A.** Take a gold nanocrystal 20 nm across with two 1 nm oxide barriers at 2 K. For a rounded contact and an effective mass of 0.4 electron masses, a simple tunnelling estimate gives about 1 to 4 MΩ for a low barrier of 1 to 1.5 eV, and hundreds of megohms for 3 to 4 eV, as in silicon dioxide. A flat facet of 100 nm² would conduct more than ten times better. The chosen round parameters are C₁ = C₂ = 5 aF, C_g = 2 aF, n_g = 0.1, R₁ = 1 MΩ and R₂ = 2 MΩ. The capacitances have the right order of magnitude for this size and barrier thickness if the permittivity is low: a sphere 1 nm from two flat electrodes in a medium of relative permittivity 3.9 has C₁ + C₂ ≈ 13 aF. Oxides with barriers as low as 1 to 1.5 eV usually have a much higher permittivity, and a value of 25 would give about 85 aF and a several times smaller E_c. The set is therefore illustrative and does not describe one particular oxide. Then C = 12 aF and

E_c = 6.676 meV, E₊ = 5.341 meV, E₋ = 8.011 meV, κ = 0.583.

The thermal scale is 2πkT = 1.083 meV, so the two terms match at 1.083 mV. The virtual-state factor is

(1/5.341 + 1/8.011)² = 0.0974 meV⁻².

The prefactor ħ/(12πe²R₁R₂) is 5.449×10⁻¹¹ S. At 2 mV the bracket is 2² + 1.083² = 5.173 meV², hence

I = 5.449×10⁻¹¹ × 0.0974 × 5.173 × 0.002 A ≈ 55 fA.

That is 3.4×10⁵ electrons per second. At 0.5 and 1 mV the leading currents are 3.8 and 11.5 fA. Doubling the bias from 1 to 2 mV multiplies the current by 4.8. This lies between the linear factor 2 and the cubic factor 8, as expected near the crossover.

**Q.** And the denominator corrections?

**A.** At 2 mV, A = 5.174 meV and B = 8.178 meV. The shift in the denominators raises the current by 2.2%. The spread is ⟨u²⟩ = 0.435 meV², which adds another 2.7%. Together they change 54.9 fA to 57.7 fA. Numerical integration with the full denominators gives 57.8 fA, about 5% above the leading law. That integration stops at 80% of the distance to each sequential pole, so it too excludes the sequential channel.

**Q.** You insisted that p and q differ. What if the same electron crosses the whole island?

**A.** That is elastic cotunnelling. It leaves no excitation on the island, and its amplitude sums over the levels p through which the electron can pass. Assume random tunnelling amplitudes with zero mean, independent both between levels and between the two contacts, so that cross terms average out. Let δ be the level spacing per spin and ν_j the density of states per spin in electrode j. The two spins contribute equally to g_j = 2⟨|t_j|²⟩ν_j/δ, so

⟨|t_j|²⟩ν_j = ħδ/(4πe²R_j).

Empty levels have denominator E₊+ε and filled levels E₋+|ε|. The sum of their inverse squares is

(1/δ)[∫₀^∞dε/(E₊+ε)² + ∫₀^∞dε/(E₋+ε)²] = (1/δ)(1/E₊ + 1/E₋).

The golden rule, with a factor 2 for spin, gives the mean conductance

G_el = e²(4π/ħ)[ħδ/(4πe²)]²(1/R₁R₂)(1/δ)(1/E₊ + 1/E₋)
= ħδ(1/E₊ + 1/E₋)/(4πe²R₁R₂).

Dividing by the leading inelastic I/V,

G_el/(I/V) = 3δ/{(1/E₊ + 1/E₋)[(eV)² + (2πkT)²]}.

For our gold particle, a free-electron estimate with a rough density of 59 electrons per nm³ gives δ = 0.030 meV. This is about a sixth of kT = 0.172 meV. For equally spaced levels and a fixed electron number, the discreteness lowers the leading inelastic current by about 1% at low bias and 0.3% at 2 mV, so the continuum treatment holds to that accuracy. The elastic channel, however, is not negligible: its mean is 5.5% of the leading inelastic current at 2 mV, 20% at 0.5 mV and 24% at zero bias. A single particle can depart from this mean, typically by about the mean itself if each contact has only one channel (a standard deviation equal to the mean for complex amplitudes, about 1.4 times the mean for real ones), and by less if there are many. Cooling at low bias eventually makes it dominant. The formula for I therefore describes the inelastic part, and the total current only where this ratio is small.

**Q.** What about real thermal charging? An exponential is small, but your current is small too.

**A.** At low bias the activated current is governed mainly by exp(−E₊/kT) here, since E₊ is the lower cost. The inelastic cotunnelling conductance falls only as T², and the elastic one is constant at leading order. Cooling therefore favours cotunnelling over activation, but kT ≪ E₊ alone does not tell us which is larger. Junction resistance matters as well: sequential current scales as 1/R, cotunnelling as 1/R².

A rate model with −1, 0 or 1 extra electrons gives a sequential current about 10⁻⁶ of the inelastic one at 2 K and 2 mV. Near zero bias the two become equal at about 5.5 K. Even there kT is less than a tenth of E₊, so the cotunnelling law can cease to describe the total current while the blockade is still strong.

**Q.** Does the current heat the island, or does higher-order tunnelling spoil the result?

**A.** On average half the Joule power goes into the island's electrons, because f(ε)[1 − f(ε+x)] is unchanged when ε is replaced by −x−ε. Each excitation energy, x or y, is therefore shared equally on average between its electron and its hole, and one of these two is on the island. With a rough bulk electron–phonon coupling of 2×10⁹ W m⁻³ K⁻⁵, the mean temperature rise at 2 mV is about 0.08 mK. Whether bulk coupling holds in a 20 nm particle is an assumption of this estimate.

The summed tunnel coupling ħ/(2πe²) × (1/R₁ + 1/R₂) is about 10⁻³. This small number sets the scale of the higher-order corrections, but numerical factors and logarithms can make them several times larger. They are not included here.

**Q.** How close is this to a memory cell?

**A.** At 2 K the charging energy is about 39 times kT, so the device can work as a single-electron transistor, but that does not make it a memory cell. The megohm barriers are far more transparent than the storage oxides of a nonvolatile cell, which are usually several nanometres thick. Raising both resistances tenfold, with all else fixed, cuts the 55 fA to 0.55 fA. Real oxides also hold stray charges that shift n_g. A shift from 0.1 to 0.3 multiplies the low-bias prefactor by (0.96/0.64)² = 2.25. The bias alone gives a mean barrier field of no more than 0.02 MV/cm. With the gate offset and one extra electron on the island it reaches about 0.13 MV/cm, still far below oxide breakdown, which is roughly 10 MV/cm.

Use at room temperature breaks the central assumption. At 300 K, kT is 25.9 meV, or 4.8 times E₊, and the blockade is largely washed out. If the resistances stayed the same and the remaining charging effects were ignored, the junctions would act in series and pass 2 mV/3 MΩ ≈ 0.7 nA, about 10⁴ times the 2 K result. Keeping the same E_c/kT at 300 K would require E_c ≈ 1.0 eV. An isolated sphere in a medium of relative permittivity 3.9 would need a radius of 0.18 nm, which is atomic in scale and no longer a metallic island with a continuum of levels.

**Q.** Then does cotunnelling erase the stored charge?

**A.** Not in the process derived here. Each completed event returns the island to its original charge, so it is a leak through the island and not a change of its charge. Discharge needs a different final charge state and its own rate calculation. In the device above it is very fast: at low bias and 2 K an extra electron tunnels out in about e²R₁R₂/[(R₁+R₂)E₊] ≈ 20 ps. This island therefore cannot store an electron, and a memory cell needs far more resistive barriers. The remaining values for this device are in the numerical output below.

Computed results

```
Capacitances C1, C2, Cg: 5.0, 5.0, 2.0 aF
Resistances R1, R2: 1.0, 2.0 Mohm
Gate offset n_g: 0.10; source bias fraction kappa: 0.5833
Nanocrystal diameter: 20.0 nm; temperature: 2.0 K
Charging energy Ec: 6.676 meV
Addition cost E+: 5.341 meV; removal cost E-: 8.011 meV
Thermal energy kT: 0.1723 meV; 2 pi kT: 1.083 meV
Bias where thermal and bias terms match: 1.083 mV
Prefactor hbar/(12 pi e^2 R1 R2): 5.4487e-11 S
(1/E+ + 1/E-)^2: 0.09739 meV^-2
Leading zero-bias conductance: 6.223 pS
V = 0.5 mV: leading current 3.775 fA
  with first corrections 3.850 fA
  with full denominators 3.853 fA
  elastic/leading inelastic 0.2015
  sequential/leading inelastic 8.49e-08
V = 1.0 mV: leading current 11.529 fA
  with first corrections 11.854 fA
  with full denominators 11.864 fA
  elastic/leading inelastic 0.1319
  sequential/leading inelastic 1.60e-07
V = 2.0 mV: leading current 54.898 fA
  with first corrections 57.654 fA
  with full denominators 57.766 fA
  elastic/leading inelastic 0.0554
  sequential/leading inelastic 9.81e-07
Rough gold electron density: 59 nm^-3
Free-electron Fermi energy: 5.53 eV
Island level spacing per spin: 0.0298 meV
Elastic conductance: 1.521 pS
Elastic/inelastic at zero bias: 0.244
Sequential = inelastic at zero bias at T: 5.48 K
Event rate at 2 mV: 3.426e+05 s^-1
Rough phonon coupling: 2.0e+09 W m^-3 K^-5
Estimated island heating at 2 mV: 8.19e-02 mK
Summed tunnel coupling hbar/(2 pi e^2 R): 9.81e-04
Barrier thickness: 1.0 nm
Upper bias field at 2 mV: 0.020 MV/cm
kT at 300 K: 25.85 meV; kT/E+: 4.84
Ec for the same Ec/kT at 300 K: 1.001 eV
Sphere radius for that Ec, permittivity 3.9: 0.184 nm
```
